# Uniqueness of the Fermi level in dilute-defect charge neutrality: a program that tests the result

```python
"""
Result under test: for dilute defects the net charge density
    Q(EF) = p - n + sum_i q_i c_i
decreases strictly with the Fermi level EF, so Q = 0 has one root. This holds
for defects with fixed chemical potential and for defects with a fixed total,
also when complexes share a conserved element.
Symbols: EF Fermi level above the valence-band edge (eV); kT thermal energy
(eV); q charge in units of e; g sites times degeneracy (cm^-3); E formation
free energy at EF = 0 (eV); m atoms of the conserved element in one defect;
total = conserved concentration (cm^-3), or None for an open reservoir.
A defect group is the tuple (g, E, q, m, total).
The example uses rough round parameters in the regime of n-type GaN.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize
from scipy.special import expit

KB = const.k / const.e
SITES = 4.4e22
MASS_E, MASS_H, EPS_R = 0.2, 1.5, 9.5
T_GROW, T_USE = 1300.0, 300.0
GAP_GROW, GAP_USE = 2.8, 3.4
DONOR_DEPTH = 0.03
E_VAC = 3.0
LEV_V, LEV_VO, LEV_VO2 = [1.5, 1.8, 2.3], [1.5, 2.0], [1.7]
BIND_1, BIND_2 = 1.2, 2.4
SI_TOTAL, O_TOTAL = 2e17, 2e17


def band_density(mass, T):
    """Effective density of states, cm^-3."""
    x = 2 * np.pi * mass * const.m_e * const.k * T / const.h**2
    return 2 * x**1.5 * 1e-6


T_GRID = np.arange(0, 9.0, 0.01)


def fermi_half(eta):
    """Normalized Fermi-Dirac integral, tends to exp(eta) when dilute."""
    f = expit(eta - T_GRID**2)
    return 4 / np.sqrt(np.pi) * 0.01 * np.sum(T_GRID**2 * f)


def carriers(EF, gap, T, mass_e=MASS_E, shift=0.0):
    """Electron and hole density; shift moves both band edges inward."""
    kT = KB * T
    n = band_density(mass_e, T) * fermi_half((EF - gap + shift) / kT)
    p = band_density(MASS_H, T) * fermi_half((shift - EF) / kT)
    return n, p


def make_group(g, E, q, m=None, total=None):
    q = np.array(q, float)
    m = np.ones(len(q)) if m is None else np.array(m, float)
    return (np.array(g, float) * np.ones(len(q)), np.array(E, float),
            q, m, total)


def concentrations(group, EF, kT):
    g, E, q, m, total = group
    lnw = np.log(g) - (E + q * EF) / kT
    if total is None:
        return np.exp(lnw)
    lnC = np.log(total)

    def excess(mu):
        a = np.log(m) + lnw + m * mu
        top = a.max()
        return top + np.log(np.exp(a - top).sum()) - lnC
    high = np.min((lnC - np.log(m) - lnw) / m) + 1
    low = np.min((lnC - np.log(len(m)) - np.log(m) - lnw) / m) - 1
    mu = brentq(excess, low, high, xtol=1e-13, rtol=1e-15)
    return np.exp(lnw + m * mu)


def defect_charge(group, EF, kT):
    return float(np.dot(group[2], concentrations(group, EF, kT)))


def net_charge(EF, groups, gap, T, mass_e=MASS_E, shift=0.0):
    n, p = carriers(EF, gap, T, mass_e, shift)
    return p - n + sum(defect_charge(d, EF, KB * T) for d in groups)


def neutral_level(groups, gap, T, mass_e=MASS_E, shift=0.0):
    kT = KB * T
    return brentq(net_charge, -15 * kT, gap + 15 * kT, xtol=1e-13,
                  args=(groups, gap, T, mass_e, shift))


def numeric_slope(func, x, h=2e-5):
    return (func(x + h) - func(x - h)) / (2 * h)


# ---- Test: carrier density and its slope from the density of states
kT_g = KB * T_GROW
for eta in (-4.0, 0.0, 3.0):
    EF = GAP_GROW + eta * kT_g
    pref = ((2 * MASS_E * const.m_e * const.k * T_GROW)**1.5
            / (2 * np.pi**2 * const.hbar**3) * 1e-6)
    n_quad = pref * quad(lambda x: np.sqrt(x) * expit(eta - x), 0, 60,
                         limit=200)[0]
    s_quad = pref / kT_g * quad(
        lambda x: np.sqrt(x) * expit(eta - x) * expit(x - eta), 0, 60,
        limit=200)[0]
    n_now = carriers(EF, GAP_GROW, T_GROW)[0]
    s_now = numeric_slope(lambda y: carriers(y, GAP_GROW, T_GROW)[0], EF)
    assert abs(n_now / n_quad - 1) < 1e-6
    assert abs(s_now / s_quad - 1) < 1e-5 and s_now > 0

# ---- Test: constrained concentrations minimize the ideal free energy
e_red, m_red = np.array([1.0, 0.3, 2.0]), np.array([1.0, 1.0, 2.0])


def free_energy(y):
    c1, c2 = np.exp(y)
    c3 = (1 - c1 - c2) / 2
    if c3 <= 0:
        return 1e3
    c = np.array([c1, c2, c3])
    return float(np.sum(c * (e_red + np.log(c) - 1)))


best = minimize(free_energy, np.log([0.3, 0.3]), method="Nelder-Mead",
                options=dict(xatol=1e-10, fatol=1e-15, maxiter=2000))
law = concentrations(make_group(1.0, e_red, [0, 0, 0], m_red, 1.0), 0.0, 1.0)
assert np.max(np.abs(np.exp(best.x) - law[:2])) < 1e-5

# ---- Test: slope formulas on random defect sets, any order of levels
rng = np.random.default_rng(7)
worst = 0.0
N_SETS = 60
for trial in range(N_SETS):
    q = rng.integers(-3, 4, 5)
    E = rng.uniform(1.0, 4.0, 5)
    m = rng.integers(1, 4, 5)
    EF = rng.uniform(0.2, 2.6)
    C = 10**rng.uniform(16, 19)
    for kind in ("open", "total", "shared"):
        grp = make_group(SITES, E, q, m if kind == "shared" else None,
                         None if kind == "open" else C)
        c = concentrations(grp, EF, kT_g)
        scale = np.sum(q**2 * c) / kT_g + np.sum(c) * 1e-3
        if kind == "open":
            formula = -np.sum(q**2 * c) / kT_g
        elif kind == "total":
            prob = c / C
            mean = np.sum(q * prob)
            formula = -C * np.sum(prob * (q - mean)**2) / kT_g
        else:
            formula = -(np.sum(q**2 * c) - np.sum(m * q * c)**2
                        / np.sum(m**2 * c)) / kT_g
        slope = numeric_slope(lambda y: defect_charge(grp, y, kT_g), EF)
        worst = max(worst, abs(slope - formula) / scale)
        assert slope < 1e-5 * scale
assert worst < 1e-5

# ---- Test: site blocking keeps the sign of the slope
q_b, E_b = np.array([2.0, 0.0, -1.0]), np.array([-1.0, 1.1, 1.2])


def blocked(EF):
    w = np.exp(-(E_b + q_b * EF) / kT_g)
    return w / (1 + w.sum())


for EF in (0.4, 0.6, 1.1, 1.3):
    c = blocked(EF)
    formula = -(np.sum(q_b**2 * c) - np.sum(q_b * c)**2) / kT_g
    slope = numeric_slope(lambda y: np.sum(q_b * blocked(y)), EF)
    assert abs(slope - formula) < 1e-5 * np.sum(q_b**2 * c) / kT_g
    assert slope < 0

# ---- Test: random complete models have exactly one neutral point
scan = np.linspace(-1.0, GAP_GROW + 1.0, 81)
N_MODELS = 40
for trial in range(N_MODELS):
    open_d = make_group(SITES, rng.uniform(1, 4, 4), rng.integers(-3, 4, 4))
    pool_d = make_group(SITES, rng.uniform(1, 4, 5), rng.integers(-3, 4, 5),
                        rng.integers(1, 4, 5), 10**rng.uniform(16, 19))
    Q = np.array([net_charge(x, [open_d, pool_d], GAP_GROW, T_GROW)
                  for x in scan])
    assert np.all(np.diff(Q) < 0)
    assert np.count_nonzero(np.diff(np.sign(Q))) == 1


# ---- Test: attractive mean-field coupling J can give several neutral points.
# x is the ionized donor fraction; x = 1/(1+exp((EF-level)/kT - J x/kT)),
# neutrality is x * donors = Nc exp((EF-gap)/kT), and offset is
# (gap-level)/kT + ln(donors/Nc).
def neutral_count(J_over_kT, offset=4.85):
    x = np.linspace(1e-4, 1 - 1e-4, 20001)
    EF_donor = J_over_kT * x - np.log(x / (1 - x))
    EF_band = offset + np.log(x)
    return np.count_nonzero(np.diff(np.sign(EF_donor - EF_band)))


roots_ideal, roots_coupled = neutral_count(0.0), neutral_count(8.0)
assert roots_ideal == 1 and roots_coupled == 3


# ---- Worked example: growth, then cooling with frozen defect totals
def growth_groups(dE=0.0, shift=0.0):
    """Vacancy (open), silicon (total), oxygen (shared total)."""
    ladder = E_VAC + dE + np.concatenate([[0], np.cumsum(LEV_V)])
    E3 = ladder[-1]
    donor0 = GAP_GROW - DONOR_DEPTH
    pair = E3 - BIND_1 - np.array([sum(LEV_VO), LEV_VO[1], 0])
    triple = E3 - BIND_2 - np.array([LEV_VO2[0], 0])
    raw = [([1] * 4, ladder, [0, -1, -2, -3], None, None),
           ([1, 2], [0, donor0], [1, 0], None, SI_TOTAL),
           ([1, 2, 4, 4, 4, 6, 6],
            np.concatenate([[0, donor0], pair, triple]),
            [1, 0, 0, -1, -2, 0, -1], [1, 1, 1, 1, 1, 2, 2], O_TOTAL)]
    return [make_group(SITES * np.array(g), np.array(E)
                       - shift * np.array(q)**2, q, m, tot)
            for g, E, q, m, tot in raw]


def grow(T=T_GROW, dE=0.0, shift=0.0, mass_e=MASS_E):
    groups = growth_groups(dE, shift)
    EF = neutral_level(groups, GAP_GROW, T, mass_e, shift)
    cV, cSi, cO = [concentrations(d, EF, KB * T) for d in groups]
    totals = dict(V=cV.sum(), Si=cSi.sum(), O=cO[:2].sum(),
                  VO=cO[2:5].sum(), VO2=cO[5:].sum())
    return EF, groups, (cV, cSi, cO), totals


def cool(tot, mass_e=MASS_E):
    donor0 = GAP_USE - DONOR_DEPTH

    def acceptor(levels, amount):
        E = np.concatenate([[0], np.cumsum(levels)])
        return make_group(1.0, E, -np.arange(len(E)), None, amount)
    groups = [acceptor(LEV_V, tot["V"]), acceptor(LEV_VO, tot["VO"]),
              acceptor(LEV_VO2, tot["VO2"]),
              make_group([1, 2], [0, donor0], [1, 0], None,
                         tot["Si"]),
              make_group([1, 2], [0, donor0], [1, 0], None, tot["O"])]
    EF = neutral_level(groups, GAP_USE, T_USE, mass_e)
    return EF, carriers(EF, GAP_USE, T_USE, mass_e)[0], groups


EF_g, groups_g, (cV, cSi, cO), tot = grow()
n_g, p_g = carriers(EF_g, GAP_GROW, T_GROW)
assert abs(net_charge(EF_g, groups_g, GAP_GROW, T_GROW)) < 1e-8 * n_g
assert abs(tot["O"] + tot["VO"] + 2 * tot["VO2"] - O_TOTAL) < 1e-8 * O_TOTAL
mass_action = cO[4] / (cV[3] * cO[0])
assert abs(mass_action * SITES / (4 * np.exp(BIND_1 / kT_g)) - 1) < 1e-8
Q_scan = np.array([net_charge(x, groups_g, GAP_GROW, T_GROW) for x in scan])
crossings = np.count_nonzero(np.diff(np.sign(Q_scan)))
assert crossings == 1 and np.all(np.diff(Q_scan) < 0)

slopes = [numeric_slope(lambda y: defect_charge(d, y, kT_g), EF_g)
          for d in groups_g]


def carrier_charge(EF):
    n, p = carriers(EF, GAP_GROW, T_GROW)
    return p - n


slope_carrier = numeric_slope(carrier_charge, EF_g)
slope_O_free = -np.sum(groups_g[2][2]**2 * cO) / kT_g
assert max(slopes) < 0 and slope_carrier < 0

EF_u, n_u, groups_u = cool(tot)
assert abs(net_charge(EF_u, groups_u, GAP_USE, T_USE)) < 1e-8 * n_u
c_use = [concentrations(d, EF_u, KB * T_USE) for d in groups_u]
neutral_donors = c_use[3][1] + c_use[4][1]
n_full = (tot["Si"] + tot["O"] - 3 * tot["V"] - 2 * tot["VO"] - tot["VO2"])

# ---- Size of neglected effects
ionic = n_g + p_g + sum(np.sum(d[2]**2 * c)
                        for d, c in zip(groups_g, (cV, cSi, cO)))
eps = EPS_R * const.epsilon_0
debye = np.sqrt(eps * const.k * T_GROW / (const.e**2 * ionic * 1e6))
dh_shift = const.e / (8 * np.pi * eps * debye)
variants = {}
for name, options in (("Debye-Huckel, one pass", dict(shift=dh_shift)),
                      ("vacancy energy +0.1 eV", dict(dE=0.1)),
                      ("vacancy energy -0.1 eV", dict(dE=-0.1)),
                      ("freeze-in at 1200 K, same gap", dict(T=1200.0)),
                      ("electron mass +20%, same donor depth", dict(mass_e=1.2 * MASS_E))):
    EF_x, _, _, tot_x = grow(**options)
    n_x = cool(tot_x, options.get("mass_e", MASS_E))[1]
    variants[name] = (EF_x, tot_x["V"], n_x)
captured = dict(tot)
moved = 0.999 * min(tot["V"], tot["O"])
captured["V"] -= moved
captured["O"] -= moved
captured["VO"] += moved
n_captured = cool(captured)[1]
bohr = const.physical_constants["Bohr radius"][0] * EPS_R / MASS_E
mott = ((SI_TOTAL + O_TOTAL) * 1e6)**(1 / 3) * bohr
boltz = (band_density(MASS_E, T_USE)
         * np.exp((EF_u - GAP_USE) / (KB * T_USE)) / n_u - 1)

# ---- Output
print(f"Growth: T = {T_GROW:.0f} K, kT = {kT_g:.4f} eV, gap = {GAP_GROW} eV")
print(f"Use: T = {T_USE:.0f} K, kT = {KB*T_USE:.5f} eV, gap = {GAP_USE} eV")
print(f"Masses (m_e): electron {MASS_E}, hole {MASS_H}; eps_r {EPS_R}")
print(f"Sites {SITES:.2e} cm^-3; donor depth {DONOR_DEPTH} eV")
print(f"Neutral vacancy formation free energy {E_VAC} eV")
print(f"Levels above valence edge (eV): V {LEV_V}, VO {LEV_VO}, VO2 {LEV_VO2}")
print(f"Binding free energy: VO {BIND_1} eV, VO2 {BIND_2} eV")
print(f"Totals: Si {SI_TOTAL:.2e}, O {O_TOTAL:.2e} cm^-3")
print(f"Random slope sets {N_SETS}, worst scaled error {worst:.1e}")
print(f"Random full models {N_MODELS}, each with one neutral point")
print(f"Neutral points, J/kT = 0: {roots_ideal}; J/kT = 8: {roots_coupled}")
print(f"GROWTH E_F = {EF_g:.4f} eV, below band edge {GAP_GROW-EF_g:.4f} eV")
print(f"Growth n = {n_g:.4e}, p = {p_g:.3e} cm^-3")
print("Vacancy q=0,-1,-2,-3 (cm^-3): " + ", ".join(f"{x:.3e}" for x in cV))
print(f"Vacancy total {tot['V']:.4e} cm^-3")
print(f"Si+ {cSi[0]:.4e}, Si0 {cSi[1]:.3e} cm^-3")
print(f"Isolated O+ {cO[0]:.4e}, O0 {cO[1]:.3e} cm^-3")
print("VO q=0,-1,-2 (cm^-3): " + ", ".join(f"{x:.3e}" for x in cO[2:5]))
print("VO2 q=0,-1 (cm^-3): " + ", ".join(f"{x:.3e}" for x in cO[5:]))
print(f"Totals: O {tot['O']:.4e}, VO {tot['VO']:.4e}, "
      f"VO2 {tot['VO2']:.4e} cm^-3")
print(f"Sign changes of Q in scan {scan[0]:.1f} to {scan[-1]:.1f} eV: "
      f"{crossings}")
for d in (-0.1, 0.1):
    print(f"Q at E_F {d:+.1f} eV from root: "
          f"{net_charge(EF_g+d, groups_g, GAP_GROW, T_GROW):+.3e} cm^-3")
print("Slopes dQ/dE_F at root (cm^-3/eV):")
print(f"  carriers {slope_carrier:.3e}, vacancy {slopes[0]:.3e}")
print(f"  silicon {slopes[1]:.3e}, oxygen pool {slopes[2]:.3e}")
print(f"  oxygen pool if its chemical potential were fixed {slope_O_free:.3e}")
print(f"  sum {slope_carrier+sum(slopes):.3e}")
print(f"COOLED E_F = {EF_u:.4f} eV, below band edge {GAP_USE-EF_u:.4f} eV")
print(f"Cooled n = {n_u:.4e} cm^-3, neutral donors {neutral_donors:.3e} cm^-3")
print("Neglected effects: growth E_F (eV), vacancies, cooled n (cm^-3)")
for name, (a, b, c) in variants.items():
    print(f"  {name}: {a:.4f}, {b:.3e}, {c:.3e}")
print(f"Debye length {debye*1e9:.2f} nm, shift for |q|=1 {dh_shift:.4f} eV, "
      f"for |q|=3 {9*dh_shift:.4f} eV")
print(f"Cooled n if oxygen captures 99.9% of vacancies {n_captured:.3e} cm^-3")
print(f"Cooled n if all donors ionized {n_full:.3e} cm^-3")
print(f"Donor density^(1/3) times Bohr radius {mott:.3f} (metallic near 0.25)")
print(f"Vacancy site fraction at growth {tot['V']/SITES:.1e}")
print(f"Boltzmann error in cooled n at same E_F {100*boltz:.1f} %")
print("success")
```

Output:

```
Growth: T = 1300 K, kT = 0.1120 eV, gap = 2.8 eV
Use: T = 300 K, kT = 0.02585 eV, gap = 3.4 eV
Masses (m_e): electron 0.2, hole 1.5; eps_r 9.5
Sites 4.40e+22 cm^-3; donor depth 0.03 eV
Neutral vacancy formation free energy 3.0 eV
Levels above valence edge (eV): V [1.5, 1.8, 2.3], VO [1.5, 2.0], VO2 [1.7]
Binding free energy: VO 1.2 eV, VO2 2.4 eV
Totals: Si 2.00e+17, O 2.00e+17 cm^-3
Random slope sets 60, worst scaled error 4.8e-08
Random full models 40, each with one neutral point
Neutral points, J/kT = 0: 1; J/kT = 8: 3
GROWTH E_F = 2.3139 eV, below band edge 0.4861 eV
Growth n = 2.6301e+17, p = 4.451e+11 cm^-3
Vacancy q=0,-1,-2,-3 (cm^-3): 1.031e+11, 1.474e+14, 1.449e+16, 1.640e+16
Vacancy total 3.1038e+16 cm^-3
Si+ 1.9340e+17, Si0 6.598e+15 cm^-3
Isolated O+ 1.7526e+17, O0 5.979e+15 cm^-3
VO q=0,-1,-2 (cm^-3): 4.977e+11, 7.117e+14, 1.173e+16
VO2 q=0,-1 (cm^-3): 1.311e+13, 3.146e+15
Totals: O 1.8124e+17, VO 1.2443e+16, VO2 3.1591e+15 cm^-3
Sign changes of Q in scan -1.0 to 3.8 eV: 1
Q at E_F -0.1 eV from root: +2.744e+17 cm^-3
Q at E_F +0.1 eV from root: -1.437e+18 cm^-3
Slopes dQ/dE_F at root (cm^-3/eV):
  carriers -2.337e+18, vacancy -1.836e+18
  silicon -5.695e+16, oxygen pool -1.111e+18
  oxygen pool if its chemical potential were fixed -2.018e+18
  sum -5.341e+18
COOLED E_F = 3.3300 eV, below band edge 0.0700 eV
Cooled n = 1.4626e+17 cm^-3, neutral donors 1.138e+17 cm^-3
Neglected effects: growth E_F (eV), vacancies, cooled n (cm^-3)
  Debye-Huckel, one pass: 2.2991, 3.891e+16, 1.355e+17
  vacancy energy +0.1 eV: 2.3311, 1.877e+16, 1.792e+17
  vacancy energy -0.1 eV: 2.2916, 4.605e+16, 1.098e+17
  freeze-in at 1200 K, same gap: 2.3505, 2.233e+16, 1.343e+17
  electron mass +20%, same donor depth: 2.2987, 2.206e+16, 1.877e+17
Debye length 8.14 nm, shift for |q|=1 0.0093 eV, for |q|=3 0.0838 eV
Cooled n if oxygen captures 99.9% of vacancies 1.524e+17 cm^-3
Cooled n if all donors ionized 2.601e+17 cm^-3
Donor density^(1/3) times Bohr radius 0.185 (metallic near 0.25)
Vacancy site fraction at growth 7.1e-07
Boltzmann error in cooled n at same E_F 2.3 %
success
```
